# Evanescent X-ray depth in silicon at vanishing grazing incidence: test program

```python
"""
Result under test: the evanescent X-ray intensity below a flat surface has,
in the limit of zero grazing incidence, the 1/e depth
    depth = wavelength / (4 pi critical_angle),   angle in radians,
about 3.2 nm for silicon and Cu K-alpha with critical angle 0.22 degrees.
Symbols: alpha = grazing angle, n = refractive index, beta = Im(n),
k = 2 pi / wavelength, kappa = amplitude decay constant, z = depth.
Lengths are in nm. The check solves psi'' + k^2 (n(z)^2 - cos(alpha)^2) psi = 0
by finite differences, with a unit incoming wave on the vacuum side.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import erf


def solve_field(alpha, wavelength, index_profile, z_start=0.0,
                z_end=600.0, step=0.01):
    """Field on a grid; zero field is imposed at the deep end."""
    count = int(round((z_end - z_start) / step))
    z = z_start + step * np.arange(count)
    k = 2 * np.pi / wavelength
    q = k * np.sin(alpha)
    kz_squared = k**2 * (index_profile(z)**2 - np.cos(alpha)**2)
    bands = np.zeros((3, count), dtype=complex)
    bands[0, 1:] = 1.0
    bands[1] = -2.0 + step**2 * kz_squared
    bands[2, :-1] = 1.0
    # Incoming-wave condition: psi' = i q (2 - psi) at the first point.
    bands[0, 1] = 2.0
    bands[1, 0] += 2j * step * q
    source = np.zeros(count, dtype=complex)
    source[0] = 4j * step * q
    return z, solve_banded((1, 1), bands, source)


def one_over_e_depth(z, field):
    """Depth where intensity is 1/e of its value at z = 0."""
    surface = int(np.argmin(np.abs(z)))
    log_ratio = 2 * np.log(np.abs(field[surface:] / field[surface]))
    depth = z[surface:]
    after = int(np.flatnonzero(log_ratio < -1.0)[0])
    before = after - 1
    fraction = (-1.0 - log_ratio[before]) / (log_ratio[after] - log_ratio[before])
    return depth[before] + fraction * (depth[after] - depth[before])


def uniform(index):
    return lambda z: np.full(z.shape, index, dtype=complex)


# Inputs: the two line wavelengths, the given critical angle, rough values.
line_1, line_2 = 0.15406, 0.15444
wavelength = (2 * line_1 + line_2) / 3
critical_deg = 0.22
critical = np.radians(critical_deg)
attenuation_length = 70.0e3
oxide_thickness = 1.5
roughness = 0.3
lattice_parameter = 0.5431
resonant_electrons = 0.25
near_zero = np.radians(0.001)

# Derived result.
k = 2 * np.pi / wavelength
kappa = k * critical
depth_zero = wavelength / (4 * np.pi * critical)
assert round(depth_zero, 1) == 3.2

# Numerical field at almost zero incidence.
silicon = uniform(np.cos(critical))
z, field = solve_field(near_zero, wavelength, silicon)
depth_numeric = one_over_e_depth(z, field)
surface_near_zero = abs(field[0])**2
assert abs(depth_numeric / depth_zero - 1) < 1e-4

# Nonzero angles, no absorption: depth, surface intensity, total reflection.
angle_rows = []
for angle_deg in (0.05, 0.10, 0.15, 0.20):
    alpha = np.radians(angle_deg)
    z, field = solve_field(alpha, wavelength, silicon)
    depth_formula = wavelength / (4 * np.pi * np.sqrt(critical**2 - alpha**2))
    surface_formula = 4 * alpha**2 / critical**2
    assert abs(one_over_e_depth(z, field) / depth_formula - 1) < 1e-4
    assert abs(abs(field[0])**2 / surface_formula - 1) < 1e-4
    assert abs(abs(field[0] - 1) - 1) < 1e-6
    angle_rows.append((angle_deg, depth_formula, surface_formula))

# Absorption at almost zero incidence and at the critical angle.
beta = wavelength / (4 * np.pi * attenuation_length)
absorbing = uniform(np.cos(critical) + 1j * beta)
z, field = solve_field(near_zero, wavelength, absorbing)
absorption_change = one_over_e_depth(z, field) / depth_numeric - 1
absorption_formula = -beta**2 / (2 * critical**4)
assert abs(absorption_change / absorption_formula - 1) < 0.05
z, field = solve_field(critical, wavelength, absorbing, z_end=1000.0)
depth_critical = wavelength / (4 * np.pi * np.sqrt(beta))
assert abs(one_over_e_depth(z, field) / depth_critical - 1) < 2e-3

# Free-electron prediction from the silicon crystal, at two wavelengths.
def plasma_frequency(density_per_nm3):
    return np.sqrt(density_per_nm3 * 1e27 * const.e**2
                   / (const.epsilon_0 * const.m_e))


atom_density = 8 / lattice_parameter**3
electron_density = 14 * atom_density
omega_p = plasma_frequency(electron_density)
depth_plasma = const.c / (2 * omega_p) * 1e9
predicted_angles = []
for test_wavelength in (wavelength, wavelength / 2):
    omega = 2 * np.pi * const.c / (test_wavelength * 1e-9)
    index = np.sqrt(1 - (omega_p / omega)**2)
    predicted_angles.append(np.degrees(np.arccos(index)))
    z, field = solve_field(near_zero, test_wavelength, uniform(index))
    assert abs(one_over_e_depth(z, field) / depth_plasma - 1) < 2e-4
assert abs(predicted_angles[0] - critical_deg) < 0.005
omega = 2 * np.pi * const.c / (wavelength * 1e-9)
omega_p_resonant = plasma_frequency((14 + resonant_electrons) * atom_density)
angle_resonant = np.degrees(np.arcsin(omega_p_resonant / omega))
depth_resonant = const.c / (2 * omega_p_resonant) * 1e9

# Native oxide: rough density 2.2 g/cm3, 30 electrons per SiO2 unit.
oxide_electrons = 2.2 * 30 / 60.08 * const.N_A * 1e-21
oxide_ratio = oxide_electrons / electron_density
decrement = 1 - np.cos(critical)


def oxidized(z):
    return 1 - decrement * np.where(z < oxide_thickness, oxide_ratio, 1.0)


def rough_surface(z):
    return 1 - decrement * 0.5 * (1 + erf(z / (np.sqrt(2) * roughness)))


depth_oxide = one_over_e_depth(*solve_field(near_zero, wavelength, oxidized))
depth_rough = one_over_e_depth(
    *solve_field(near_zero, wavelength, rough_surface, z_start=-2.0))

# Effect of rounding the given critical angle.
depth_low_angle = wavelength / (4 * np.pi * np.radians(critical_deg - 0.005))
depth_high_angle = wavelength / (4 * np.pi * np.radians(critical_deg + 0.005))

print(f"Cu K-alpha1 wavelength: {line_1:.5f} nm")
print(f"Cu K-alpha2 wavelength: {line_2:.5f} nm")
print(f"Weighted mean wavelength: {wavelength:.5f} nm")
print(f"Given critical angle: {critical_deg:.2f} degrees")
print(f"Critical angle: {critical:.7f} rad")
print(f"Vacuum wave number k: {k:.3f} 1/nm")
print(f"Amplitude decay constant kappa: {kappa:.5f} 1/nm")
print(f"Zero-incidence intensity depth, formula: {depth_zero:.4f} nm")
print(f"Intensity depth, wave equation at 0.001 deg: {depth_numeric:.4f} nm")
print(f"Surface intensity at 0.001 deg: {surface_near_zero:.2e} of incident")
print(f"Amplitude depth: {1 / kappa:.3f} nm")
print(f"Wrong depth if degrees are not converted: "
      f"{wavelength / (4 * np.pi * critical_deg):.4f} nm")
for angle_deg, depth, surface in angle_rows:
    print(f"At {angle_deg:.2f} deg: depth {depth:.3f} nm, "
          f"surface intensity {surface:.3f} of incident without absorption")
print(f"Depth if critical angle is 0.215 deg: {depth_low_angle:.3f} nm")
print(f"Depth if critical angle is 0.225 deg: {depth_high_angle:.3f} nm")
print(f"Rough attenuation length: {attenuation_length / 1e3:.0f} micrometres")
print(f"Absorption index beta: {beta:.3e} (no unit)")
print(f"Relative depth change by absorption, formula: {absorption_formula:.2e}")
print(f"Relative depth change, wave equation: {absorption_change:.2e}")
print(f"Absorption-limited depth at critical angle: {depth_critical:.1f} nm")
print(f"Silicon lattice parameter: {lattice_parameter:.4f} nm")
print(f"Silicon electron density: {electron_density:.1f} 1/nm^3")
print(f"Plasma angular frequency: {omega_p:.4e} rad/s")
print(f"Free-electron critical angle: {predicted_angles[0]:.4f} degrees")
print(f"Same at half the wavelength: {predicted_angles[1]:.4f} degrees")
print(f"Free-electron depth c/(2 omega_p): {depth_plasma:.4f} nm")
print(f"Rough resonant correction: {resonant_electrons:.2f} electron per atom")
print(f"Critical angle with resonant correction: {angle_resonant:.4f} degrees")
print(f"Depth with resonant correction: {depth_resonant:.4f} nm")
print(f"Rough oxide thickness: {oxide_thickness:.1f} nm")
print(f"Oxide-to-silicon electron density ratio: {oxide_ratio:.3f}")
print(f"1/e depth with oxide: {depth_oxide:.3f} nm")
print(f"Rough rms roughness: {roughness:.1f} nm")
print(f"1/e depth below mean surface with roughness: {depth_rough:.3f} nm")
print("success")
```

It prints:

```
Cu K-alpha1 wavelength: 0.15406 nm
Cu K-alpha2 wavelength: 0.15444 nm
Weighted mean wavelength: 0.15419 nm
Given critical angle: 0.22 degrees
Critical angle: 0.0038397 rad
Vacuum wave number k: 40.751 1/nm
Amplitude decay constant kappa: 0.15647 1/nm
Zero-incidence intensity depth, formula: 3.1955 nm
Intensity depth, wave equation at 0.001 deg: 3.1955 nm
Surface intensity at 0.001 deg: 8.26e-05 of incident
Amplitude depth: 6.391 nm
Wrong depth if degrees are not converted: 0.0558 nm
At 0.05 deg: depth 3.281 nm, surface intensity 0.207 of incident without absorption
At 0.10 deg: depth 3.588 nm, surface intensity 0.826 of incident without absorption
At 0.15 deg: depth 4.368 nm, surface intensity 1.860 of incident without absorption
At 0.20 deg: depth 7.670 nm, surface intensity 3.306 of incident without absorption
Depth if critical angle is 0.215 deg: 3.270 nm
Depth if critical angle is 0.225 deg: 3.124 nm
Rough attenuation length: 70 micrometres
Absorption index beta: 1.753e-07 (no unit)
Relative depth change by absorption, formula: -7.07e-05
Relative depth change, wave equation: -7.07e-05
Absorption-limited depth at critical angle: 29.3 nm
Silicon lattice parameter: 0.5431 nm
Silicon electron density: 699.2 1/nm^3
Plasma angular frequency: 4.7172e+16 rad/s
Free-electron critical angle: 0.2212 degrees
Same at half the wavelength: 0.1106 degrees
Free-electron depth c/(2 omega_p): 3.1777 nm
Rough resonant correction: 0.25 electron per atom
Critical angle with resonant correction: 0.2232 degrees
Depth with resonant correction: 3.1497 nm
Rough oxide thickness: 1.5 nm
Oxide-to-silicon electron density ratio: 0.946
1/e depth with oxide: 3.204 nm
Rough rms roughness: 0.3 nm
1/e depth below mean surface with roughness: 3.199 nm
success
```
